# A failing check and its repair

Subject: Unreacted silanols after irreversible two-site silylation of a long chain.

```python
"""Irreversible two-site silylation of a row of silanols (random dimer filling).

Result under test: on an infinite row that is initially all silanol, the
fraction exp(-2) of the sites stays unreacted. Also tested:
  independent initial silanols of probability p: final residue p*exp(-2p) per site
  E_m(tau) = p^m exp(-(m-1)tau) exp(-2p(1-exp(-tau))), the probability that m
      given consecutive sites are all unreacted silanols; tau = rate * time
  open chain of n sites: mean leftover U_n = sum_{j<n} (n-j)(-2)^j/j!,
      close to (n+2)exp(-2); variance close to 4(n+2)exp(-4)
A bit mask stores the unreacted silanols: bit i is 1 if site i is one.
"""
from functools import lru_cache
from math import exp, factorial, log, sqrt
import numpy as np
from scipy.sparse import csr_matrix
from scipy.sparse.linalg import expm_multiply


def make_enumerator(n, ring=False):
    """Return f(mask): exact distribution of the final leftover number."""
    bonds = [3 << i for i in range(n - 1)]
    if ring:
        bonds.append(1 | (1 << (n - 1)))

    @lru_cache(maxsize=None)
    def final_distribution(mask):
        open_bonds = [b for b in bonds if mask & b == b]
        if not open_bonds:
            result = np.zeros(n + 1)
            result[mask.bit_count()] = 1.0
            return result
        return sum(final_distribution(mask ^ b) for b in open_bonds) / len(open_bonds)

    return final_distribution, bonds


def mean_formula(n):
    return sum((n - j) * (-2.0) ** j / factorial(j) for j in range(n))


def cluster_formula(m, p, tau):
    return p**m * exp(-(m - 1) * tau) * exp(-2 * p * (1 - exp(-tau)))


limit = exp(-2)

# Open chains: enumeration of every reaction order against the formulas.
chain_mean, chain_var, chain_dist = {}, {}, {}
for n in list(range(2, 13)) + [20]:
    enumerate_chain, _ = make_enumerator(n)
    dist = enumerate_chain((1 << n) - 1)
    counts = np.arange(n + 1)
    chain_dist[n] = dist
    chain_mean[n] = float(dist @ counts)
    chain_var[n] = float(dist @ counts**2) - chain_mean[n] ** 2
    assert abs(chain_mean[n] - mean_formula(n)) < 1e-10
    remainder = abs(chain_mean[n] - (n + 2) * limit)
    assert remainder <= 2.0 ** (n + 1) / factorial(n + 1) + 1e-12
assert abs(chain_var[20] - 4 * 22 * exp(-4)) < 1e-4

# Full leftover distribution: power-series coefficients of the closed
# generating function, extracted on a circle in the complex x plane.
radius, points = 0.3, 64
x = radius * np.exp(2j * np.pi * np.arange(points) / points)
I_x = x * np.exp(-2 * x) / (1 - x) ** 2
J_x = np.exp(-2 * x) * (1 + x) / (2 * (1 - x)) - 0.5
for z in (0.0, 1 / 3, 1.7):
    F_x = 1 / (1 - x) + (z - 1) * I_x / (1 - (z - 1) * J_x)
    coefficients = np.fft.fft(F_x).real / points
    for n in range(2, 11):
        from_series = coefficients[n] / radius**n
        from_orders = float(chain_dist[n] @ z ** np.arange(n + 1))
        assert abs(from_series - from_orders) < 1e-8

# Ring of 12 sites: all initial patterns, hence any initial probability p.
ring_size = 12
enumerate_ring, ring_bonds = make_enumerator(ring_size, ring=True)
masks = np.arange(1 << ring_size)
silanols = np.array([int(s).bit_count() for s in masks])
ring_left = np.array([enumerate_ring(int(s)) @ np.arange(ring_size + 1)
                      for s in masks])
assert abs(ring_left[-1] - chain_mean[ring_size - 2]) < 1e-10


def initial_weights(p):
    return p**silanols * (1.0 - p) ** (ring_size - silanols)


def ring_residue(p):
    return float(initial_weights(p) @ ring_left) / ring_size


damage_levels = (0.25, 0.5, 0.75, 1.0)
for p in damage_levels:
    # finite-ring error is of order 2^11/12!, about 4e-6
    assert abs(ring_residue(p) - p * exp(-2 * p)) < 1e-5
p_grid = np.linspace(0.01, 1.0, 100)
p_worst = float(p_grid[np.argmax([ring_residue(p) for p in p_grid])])
assert abs(p_worst - 0.5) < 0.006

# Time dependence: master equation over all 4096 ring states.
rate = 0.02  # 1/s per intact pair, round model value
times = (30.0, 60.0, 120.0, 300.0)  # s
time_one_percent = -log(log(1.01) / 2) / rate
rows, cols, vals = [], [], []
for b in ring_bonds:
    source = masks[(masks & b) == b]
    rows += [source ^ b, source]
    cols += [source, source]
    vals += [np.ones(len(source)), -np.ones(len(source))]
generator = csr_matrix(
    (np.concatenate(vals), (np.concatenate(rows), np.concatenate(cols))),
    shape=(len(masks), len(masks)))


def ring_clusters(p, tau):
    state = expm_multiply(generator * tau, initial_weights(p))
    return [float(state[(masks & (2**m - 1)) == 2**m - 1].sum()) for m in (1, 2, 3)]


for p in (0.6, 1.0):
    for t in times:
        for m, value in enumerate(ring_clusters(p, rate * t), start=1):
            assert abs(value - cluster_formula(m, p, rate * t)) < 1e-5
ring_at_one_percent = ring_clusters(1.0, rate * time_one_percent)[0]
assert abs(ring_at_one_percent - 1.01 * limit) < 1e-5

# Random filling of long chains.
rng = np.random.default_rng(12345)
runs, length = 400, 2500
leftovers = []
for _ in range(runs):
    is_open = bytearray(b"\x01") * length
    for i in rng.permutation(length - 1).tolist():
        if is_open[i] and is_open[i + 1]:
            is_open[i] = is_open[i + 1] = 0
    leftovers.append(sum(is_open))
sim_fraction = float(np.mean(leftovers)) / length
sim_error = float(np.std(leftovers, ddof=1)) / sqrt(runs) / length
sim_var = float(np.var(leftovers, ddof=1))
var_long = 4 * (length + 2) * exp(-4)
assert abs(sim_fraction - (length + 2) * limit / length) < 5 * sim_error
# relative statistical error of a sample variance is sqrt(2/runs)
assert abs(sim_var / var_long - 1) < 5 * sqrt(2 / runs)

print(f"limit exp(-2), unreacted fraction: {limit:.6f}")
print(f"limit 1-exp(-2), reacted fraction: {1 - limit:.6f}")
print("open chain: n, enumerated mean leftover, (n+2)exp(-2) [sites]")
for n in (2, 3, 4, 6, 8, 10, 12):
    print(f"  {n:3d}  {chain_mean[n]:.8f}  {(n + 2) * limit:.8f}")
print(f"n=20 variance, enumerated: {chain_var[20]:.6f} sites^2")
print(f"n=20 variance, 4(n+2)exp(-4): {4 * 22 * exp(-4):.6f} sites^2")
print(f"ring of {ring_size}, enumerated unreacted fraction: {ring_left[-1] / ring_size:.6f}")
print(f"random filling: {runs} chains of {length} sites")
print(f"  unreacted fraction: {sim_fraction:.5f} +/- {sim_error:.5f} (standard error)")
print(f"  expected (n+2)exp(-2)/n: {(length + 2) * limit / length:.5f}")
print(f"  variance: simulated {sim_var:.1f}, expected {var_long:.1f} sites^2")
print(f"worked example: rate {rate} 1/s per intact pair, all sites silanol")
print("time [s], rate*time, unreacted fraction, intact-pair probability")
for t in (0.0,) + times:
    tau = rate * t
    print(f"  {t:5.0f}  {tau:.2f}  {cluster_formula(1, 1, tau):.5f}"
          f"  {cluster_formula(2, 1, tau):.5f}")
print(f"time to come within 1% of final residue: {time_one_percent:.1f} s")
print(f"  12-site ring unreacted fraction then: {ring_at_one_percent:.5f}")
print(f"  1.01*exp(-2): {1.01 * limit:.5f}")
n_example = 200
mean_example = mean_formula(n_example)
sd_example = 2 * limit * sqrt(n_example + 2)
print(f"chain of {n_example} sites: mean leftover {mean_example:.3f} sites")
print(f"  standard deviation {sd_example:.3f} sites")
print(f"  as fractions: {mean_example / n_example:.5f} and {sd_example / n_example:.5f}")
print("partial damage: p, residue per site, 12-ring value, per initial silanol")
for p in damage_levels:
    print(f"  {p:.2f}  {p * exp(-2 * p):.5f}  {ring_residue(p):.5f}  {exp(-2 * p):.5f}")
print(f"p of largest residue per site (ring, grid step 0.01): {p_worst:.2f}")
print("success")
```

Output of this version:

```
limit exp(-2), unreacted fraction: 0.135335
limit 1-exp(-2), reacted fraction: 0.864665
open chain: n, enumerated mean leftover, (n+2)exp(-2) [sites]
    2  0.00000000  0.54134113
    3  1.00000000  0.67667642
    4  0.66666667  0.81201170
    6  1.06666667  1.08268227
    8  1.35238095  1.35335283
   10  1.62398589  1.62402340
   12  1.89469296  1.89469397
n=20 variance, enumerated: 1.611776 sites^2
n=20 variance, 4(n+2)exp(-4): 1.611776 sites^2
ring of 12, enumerated unreacted fraction: 0.135332
random filling: 400 chains of 2500 sites
  unreacted fraction: 0.13565 +/- 0.00026 (standard error)
  expected (n+2)exp(-2)/n: 0.13544
  variance: simulated 165.7, expected 183.3 sites^2
worked example: rate 0.02 1/s per intact pair, all sites silanol
time [s], rate*time, unreacted fraction, intact-pair probability
      0  0.00  1.00000  1.00000
     30  0.60  0.40560  0.22260
     60  1.20  0.24719  0.07445
    120  2.40  0.16226  0.01472
    300  6.00  0.13601  0.00034
time to come within 1% of final residue: 265.2 s
  12-site ring unreacted fraction then: 0.13669
  1.01*exp(-2): 0.13669
Traceback (most recent call last):
  File "check.py", line 168, in <module>
    mean_example = mean_formula(n_example)
                   ^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 38, in mean_formula
    return sum((n - j) * (-2.0) ** j / factorial(j) for j in range(n))
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 38, in <genexpr>
    return sum((n - j) * (-2.0) ** j / factorial(j) for j in range(n))
               ~~~~~~~~~~~~~~~~~~~~~~^~~~~~~~~~~~~~
OverflowError: int too large to convert to float
```

Diagnosis: The physics was not at fault: the program stopped while evaluating the sum for the mean leftover number on the 200-site chain. There each term was divided by a full factorial, and from 171! on these integers are too large to convert to a floating-point number. The program now obtains each factor (-2)^j/j! from the previous one by multiplying by -2/(j+1), so no large factorial is formed. The formula, tests, tolerances and example parameters are unchanged.

Repair:

```diff
@@ -36,5 +36,10 @@
 
 def mean_formula(n):
-    return sum((n - j) * (-2.0) ** j / factorial(j) for j in range(n))
+    """Sum of (n-j)(-2)^j/j! for j < n; each factor is built from the last."""
+    total, factor = 0.0, 1.0
+    for j in range(n):
+        total += (n - j) * factor
+        factor *= -2.0 / (j + 1)
+    return total
 
 
```

The mended program passes:

```
limit exp(-2), unreacted fraction: 0.135335
limit 1-exp(-2), reacted fraction: 0.864665
open chain: n, enumerated mean leftover, (n+2)exp(-2) [sites]
    2  0.00000000  0.54134113
    3  1.00000000  0.67667642
    4  0.66666667  0.81201170
    6  1.06666667  1.08268227
    8  1.35238095  1.35335283
   10  1.62398589  1.62402340
   12  1.89469296  1.89469397
n=20 variance, enumerated: 1.611776 sites^2
n=20 variance, 4(n+2)exp(-4): 1.611776 sites^2
ring of 12, enumerated unreacted fraction: 0.135332
random filling: 400 chains of 2500 sites
  unreacted fraction: 0.13565 +/- 0.00026 (standard error)
  expected (n+2)exp(-2)/n: 0.13544
  variance: simulated 165.7, expected 183.3 sites^2
worked example: rate 0.02 1/s per intact pair, all sites silanol
time [s], rate*time, unreacted fraction, intact-pair probability
      0  0.00  1.00000  1.00000
     30  0.60  0.40560  0.22260
     60  1.20  0.24719  0.07445
    120  2.40  0.16226  0.01472
    300  6.00  0.13601  0.00034
time to come within 1% of final residue: 265.2 s
  12-site ring unreacted fraction then: 0.13669
  1.01*exp(-2): 0.13669
chain of 200 sites: mean leftover 27.338 sites
  standard deviation 3.847 sites
  as fractions: 0.13669 and 0.01923
partial damage: p, residue per site, 12-ring value, per initial silanol
  0.25  0.15163  0.15163  0.60653
  0.50  0.18394  0.18394  0.36788
  0.75  0.16735  0.16735  0.22313
  1.00  0.13534  0.13533  0.13534
p of largest residue per site (ring, grid step 0.01): 0.50
success
```
